TWO BREATHING BARRIERS: A QUANTUM PUMP WITHOUT BIAS

Lecturer: Here is the problem. A model semiconductor wire has one open channel, with one spin species and an assumed effective mass of m = 0.07 mₑ. Two delta barriers, U₁(t) δ(x) and U₂(t) δ(x − L), stand L = 20 nm apart. Their strengths are

U₁ = Ū + u cos ωt,  U₂ = Ū + u cos(ωt − φ),

with Ū = 50 meV nm, u = 10 meV nm and φ = π/3. The drive runs at f = ω/2π = 10⁸ s⁻¹. Both leads are at zero temperature and have the same Fermi energy, E_F = 5 meV above the bottom of the band. The electrons do not interact.

(a) Derive the net number of electrons emitted into each lead per cycle.
(b) Evaluate it for this weak drive, and find the dc current.
(c) Find the result when one barrier moves alone, and when both move in phase.
(d) Raise u to 40 meV nm and test the weak-drive law.

Student: At each instant the transmission from left to right equals that from right to left, and there is no bias. Where can a current come from?

Lecturer: From the time dependence of the amplitudes. Take a wave e^(−iEt/ħ) and multiply it by e^(iη(t)). Its local energy becomes E − ħ dη/dt. A moving phase therefore shifts the energy up to which outgoing states are filled, and the two leads can receive different shifts.

Student: But the frozen scattering matrix S is unitary. If I fill all incoming states up to E_F, each outgoing channel gets exactly as much as it sends in.

Lecturer: Right, so the frozen matrix gives zero at leading order, and we need the next order in the drive rate. Let a_β(E) be the incoming amplitudes and b_α(t) the outgoing ones, normalised to flux, so that |b_α|² integrated over a cycle counts outgoing electrons. Write

b_α(t) = Σ_β ∫ dE (2πħ)^(−1/2) 𝒮_αβ(t,E) a_β(E) e^(−iEt/ħ).

Here 𝒮 is the true, dynamic amplitude. It equals the frozen S(t,E) plus a correction of first order in the drive rate. With states filled up to E_F, the net outgoing rate in lead α is

J_α = (1/2πħ) ∫₀^E_F dE [Σ_β |𝒮_αβ(t,E)|² − 1].

Student: Then you need the correction to 𝒮, and you haven't solved the time-dependent problem.

Lecturer: Unitarity supplies the one combination that we need. The outgoing amplitudes obey the same anticommutation rule as the incoming ones:

∫ dE Σ_β 𝒮_αβ(t,E) 𝒮*_αβ(t′,E) e^(−iE(t−t′)/ħ) = ∫ dE e^(−iE(t−t′)/ħ).

Expand the second factor about t:

𝒮*(t′,E) = 𝒮*(t,E) − (t − t′) ∂ₜ𝒮*(t,E) + …

Now use (t − t′) e^(−iE(t−t′)/ħ) = iħ ∂_E e^(−iE(t−t′)/ħ) and integrate by parts over E. Comparing the integrands gives, to first order in the rate,

Σ_β |𝒮_αβ|² − 1 = −iħ ∂_E Σ_β S_αβ ∂ₜS*_αβ.

The right side already contains one time derivative, so the frozen S is sufficient there.

Student: Integration by parts leaves a boundary term at the bottom of the band.

Lecturer: It vanishes for our barriers, because their strengths stay positive. At zero energy they reflect with amplitude −1 whatever their strengths, so ∂ₜS = 0 there. We'll confirm that once we have S.

Frozen unitarity makes Σ_β S_αβ ∂ₜS*_αβ purely imaginary, equal to −i Im Σ_β S*_αβ ∂ₜS_αβ. Hence

Σ_β |𝒮_αβ|² − 1 = −ħ ∂_E Im Σ_β S*_αβ ∂ₜS_αβ.

The energy integral is now immediate:

J_α = −(1/2π) Im Σ_β S*_αβ ∂ₜS_αβ, taken at E_F.

Student: I don't trust that minus sign. Can you test it on something simpler?

Lecturer: Take a lead that ends on its right at a hard wall at x = ℓ. With the phase reference at x = 0, the reflection amplitude is −e^(2ikℓ). Push the wall into the lead by a distance d, so that ℓ falls by d. The phase changes by −2kd, and our formula emits +kd/π electrons. One spin species has k/π electrons per unit length, so kd/π is the number displaced by the wall. The sign and the factor are both right.

Student: Fine. How does a line integral in time become an area?

Lecturer: S depends on time through two parameters, X₁ and X₂. Over one cycle,

N_α = −(1/2π) ∮ Im Σ_β S*_αβ (∂₁S_αβ dX₁ + ∂₂S_αβ dX₂),

where ∂ⱼ means ∂/∂Xⱼ. Green's theorem for an anticlockwise loop in the (X₁, X₂) plane gives the integrand ∂₁(S*∂₂S) − ∂₂(S*∂₁S) = ∂₁S* ∂₂S − ∂₂S* ∂₁S. Its imaginary part is 2 Im(∂₁S* ∂₂S), which equals −2 Im(∂₁S ∂₂S*). Therefore

N_α = (1/π) ∬ dX₁ dX₂ Σ_β Im(∂₁S_αβ ∂₂S*_αβ).

This is the Brouwer formula. A positive N_α means net emission into lead α, the first index of S is the outgoing channel, and time factors are e^(−iEt/ħ). A clockwise loop reverses the sign.

Student: The frequency has disappeared.

Lecturer: From the number per cycle, yes. The average rate is fN_α, so the dc current is proportional to ω. That holds within the first-order expansion in the drive rate.

Student: Now I want S for the actual wire, not an abstract matrix.

Lecturer: Define k = √(2mE)/ħ, θ = kL and the dimensionless strengths Xⱼ = mUⱼ/(ħ²k). The free outgoing Green function is −i(m/ħ²k) e^(ik|x−x′|). A wave of unit amplitude from the left then has values A at x = 0 and B at x = L that satisfy

A = 1 − iX₁A − iX₂e^(iθ)B,
B = e^(iθ) − iX₁e^(iθ)A − iX₂B.

Two linear equations, with the solution

A = P/D,  B = e^(iθ)/D,
P = 1 + 2X₂ sin θ e^(iθ),
D = (1 + iX₁)(1 + iX₂) + X₁X₂e^(2iθ).

If each lead's phase is measured at its own barrier, then S_LL = A − 1 and S_RL = S_LR = B. Exchanging the barriers gives S_RR = Q/D − 1, with Q = 1 + 2X₁ sin θ e^(iθ).

Student: And the boundary term from before?

Lecturer: As k → 0, each Xⱼ grows as 1/k while Xⱼ sin θ tends to the finite value mUⱼL/ħ². So P stays finite and |D| grows without bound. Then A and B go to zero, S_LL goes to −1, and the dependence on the strengths disappears, as promised.

Student: Differentiating those fractions looks ugly.

Lecturer: It collapses. Direct differentiation gives ∂₁D = iP and ∂₂D = iQ. The identity PQ + 2i sin θ e^(iθ)D = e^(2iθ) follows by multiplying out. With these,

∂₁S_LL = −iP²/D²,  ∂₂S_LL = −ie^(2iθ)/D²,
∂₁S_LR = −ie^(iθ)P/D²,  ∂₂S_LR = −ie^(iθ)Q/D².

The sum for the left lead is

Σ_β ∂₁S_Lβ ∂₂S*_Lβ = Pe^(−iθ) [Pe^(−iθ) + Q*e^(iθ)] / |D|⁴.

Since Pe^(−iθ) = e^(−iθ) + 2X₂ sin θ and Q*e^(iθ) = e^(iθ) + 2X₁ sin θ, the bracket is real: 2[cos θ + (X₁ + X₂) sin θ]. The factor in front has imaginary part −sin θ. So the number emitted to the left per unit area in the (X₁, X₂) plane is

ρ_L = −(2/π) 𝒯² sin θ [cos θ + (X₁ + X₂) sin θ],

where 𝒯 = 1/|D|² is the transmission probability and

|D|² = (1 − 2X₁X₂ sin²θ)² + (X₁ + X₂ + X₁X₂ sin 2θ)².

Student: What about the right lead? Electrons can't pile up in the wire cycle after cycle.

Lecturer: They don't. For the right lead the front factor is Q*e^(iθ) in place of Pe^(−iθ) after the same algebra, and its imaginary part is +sin θ. Hence ρ_R = −ρ_L and N_R = −N_L. That completes part (a).

Student: Numbers, then. You gave strengths in meV nm, and the formula wants X.

Lecturer: At the Fermi energy,

k = √(2mE_F)/ħ = 0.0958 nm⁻¹,
θ = kL = 1.92 rad,
X̄ = mŪ/(ħ²k) = 0.479,
δ = mu/(ħ²k) = 0.0958.

The units cancel in X: mass × energy × length, divided by ħ² × inverse length, is a pure number.

Student: Before you use the adiabatic result, show me that the drive is slow.

Lecturer: Compare two electrons whose energies differ by one quantum ħω. To first order, their phases kL differ by ωL/v, where v = ħk/m is the Fermi velocity. Here ωL/v = 7.93 × 10⁻⁵ rad, which is below one thousandth of a radian.

For the weak drive, treat ρ_L as constant over the loop, with its value at the centre. The loop is X₁ = X̄ + δ cos ωt, X₂ = X̄ + δ cos(ωt − φ), and its signed area is

∮ X₁ dX₂ = πδ² sin φ.

This is positive for φ = π/3: barrier 1 peaks first, barrier 2 follows, and the loop runs anticlockwise.

Student: How bad is it to freeze ρ_L at the centre?

Lecturer: The loop is symmetric about its centre, so the linear terms of ρ_L integrate to zero. The first correction to N therefore comes from the second derivatives and is of order δ⁴. To order δ²,

N_R = −πδ² sin φ ρ_L(X̄, X̄) = 2δ² sin φ 𝒯² sin θ (cos θ + 2X̄ sin θ).

For unequal amplitudes, δ² becomes δ₁δ₂. At the centre of our loop 𝒯 = 0.989 and ρ_L = −0.329, so

N_R = 0.00823 electrons per cycle.

The electron flow is to the right. The charge current has magnitude

I = e f N_R = 1.32 × 10⁻¹³ A,

and because electrons are negative, the conventional current runs from right to left. This settles part (b).

Student: A fraction of an electron per cycle? You can't emit that.

Lecturer: N_R is a quantum average over many cycles. At this rate one net electron crosses, on average, every 122 cycles.

Student: I'd still like the same number without the small-amplitude step.

Lecturer: Put the moving X₁ and X₂ into S and integrate −(1/2π) Im Σ_β S*_Lβ dS_Lβ around the loop. It gives N_R = 0.00813. The weak law divided by this number is 1.012.

Student: For part (c), what if I leave barrier 2 alone and shake barrier 1? The device is then visibly asymmetric in its motion.

Lecturer: The point (X₁, X₂) runs out along a line and back along the same line. The enclosed area is zero, so N_L = N_R = 0. In the line integral, each step on the way out is cancelled on the way back. This holds for any amplitude at first order in the drive rate.

Student: And when both barriers move in phase?

Lecturer: With φ = 0 the loop again folds into a line, traversed both ways. At φ = π it does the same, along the other diagonal. In the weak law this is the factor sin φ. Changing φ to −φ reverses the loop, and with it the current.

Student: So two barriers out of phase suffice for a current.

Lecturer: Not at every length. Set sin θ = 0. Then P = Q = 1 and D = 1 + i(X₁ + X₂), so S depends on the sum X₁ + X₂ alone. You move two strengths, but the electrons at E_F respond to one parameter. Accordingly ρ_L = 0 everywhere in the plane. In our wire this first happens at L = π/k = 32.8 nm.

Student: That leaves part (d). If I multiply u by 4, does the current grow by the square of that factor?

Lecturer: The weak law says so, but ρ_L now varies across a larger loop. The barriers still stay positive, so the derivation holds. With δ′ = 0.383, cover the ellipse by

X₁ = X̄ + rδ′ cos s,  X₂ = X̄ + rδ′ cos(s − φ),

with 0 ≤ r ≤ 1 and 0 ≤ s ≤ 2π. The area element is rδ′² sin φ dr ds, and

N_R = −δ′² sin φ ∫₀^2π ds ∫₀¹ r dr ρ_L(X₁, X₂).

The comparison, in electrons per cycle, is

area integral: 0.108
weak law: 0.132

and the ratio of the first to the second is 0.818. The corresponding current from the area integral is 1.72 × 10⁻¹² A.

Student: So the area formula is the result, and the sine law is its limit for a small loop.

Lecturer: Yes. For a small loop, area times local density gives I ∝ ω δ₁δ₂ sin φ. For a larger one, you integrate the density.